# Electrostatic energy of a dication between two anions: verification in Python

```python
"""
Result under test: charges -1, +2, -1 on a line, each anion at distance r
from the dication, have the vacuum energy E = -7/(2 r) in atomic units,
relative to three ions infinitely far apart. For r = 0.6 nm, E is near -8.4 eV.

Symbols: r = dication-anion distance; COULOMB = e^2/(4 pi eps0) in eV nm.
Energies inside functions are in units of COULOMB/nm (charges in e, lengths
in nm), and are multiplied by COULOMB to give eV.
The program also sizes effects that the point-charge vacuum model neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9


def pair_energy(charges, positions):
    """Coulomb energy, every pair counted once."""
    total = 0.0
    for i in range(len(charges)):
        for j in range(i):
            gap = np.linalg.norm(np.subtract(positions[i], positions[j]))
            total += charges[i] * charges[j] / gap
    return total


def on_axis(*heights):
    return [(0.0, 0.0, z) for z in heights]


def assembly_work(charge, end, direction, fixed_charges, fixed_positions):
    """Work to bring a charge from infinity to end along a straight line."""
    end = np.array(end, float)
    direction = np.array(direction, float)
    direction /= np.linalg.norm(direction)

    def force_along(t):
        total = 0.0
        for q, p in zip(fixed_charges, fixed_positions):
            arm = end + t * direction - np.array(p)
            total += charge * q * (arm @ direction) / np.linalg.norm(arm)**3
        return total

    return quad(force_along, 0, np.inf, epsabs=1e-10, epsrel=1e-10)[0]


# ---- main result -------------------------------------------------------
r = 0.6
ions = [-1, 2, -1]
energy = -7 / (2 * r)
energy_ev = energy * COULOMB
attraction_each = -2 / r * COULOMB
repulsion = 1 / (2 * r) * COULOMB

work_first = assembly_work(-1, (0, 0, r), (0, 0, 1), [2], on_axis(0))
second_works = [assembly_work(-1, (0, 0, -r), way, [2, -1], on_axis(0, r))
                for way in [(0, 0, -1), (1, 0, 0), (1, 2, -1)]]
for work_second in second_works:
    assert abs(work_first + work_second - energy) < 1e-6
    assert abs(work_second + 3 / (2 * r)) < 1e-6
assert abs(work_first + 2 / r) < 1e-6
assert abs(pair_energy(ions, on_axis(-r, 0, r)) - energy) < 1e-12
assert abs(energy_ev + 8.4) < 0.005

# The same number read as the anion-anion distance
other_reading = pair_energy(ions, on_axis(-r / 2, 0, r / 2)) * COULOMB
assert abs(other_reading / energy_ev - 2) < 1e-12

# ---- sensitivity to the distance --------------------------------------
slope = 7 / (2 * r**2)
h = 1e-5
numeric_slope = (pair_energy(ions, on_axis(-r - h, 0, r + h))
                 - pair_energy(ions, on_axis(-r + h, 0, r - h))) / (2 * h)
assert abs(numeric_slope / slope - 1) < 1e-6
energy_short = pair_energy(ions, on_axis(-0.55, 0, 0.55)) * COULOMB
energy_long = pair_energy(ions, on_axis(-0.65, 0, 0.65)) * COULOMB

# ---- bending at fixed distances and its thermal average ----------------
temperature = 298.0
kt = const.k * temperature / const.e


def bend_cost(delta):
    bent = [(0, 0, r), (0, 0, 0), (r * np.sin(delta), 0, -r * np.cos(delta))]
    return (pair_energy(ions, bent) - energy) * COULOMB


for delta in (0.1, 0.5, 1.5, 2.5):
    expected = repulsion * (1 / np.cos(delta / 2) - 1)
    assert bend_cost(delta) > 0
    assert abs(bend_cost(delta) - expected) < 1e-9


def weight(delta):
    return np.sin(delta) * np.exp(-bend_cost(delta) / kt)


norm = quad(weight, 0, 3.0)[0]
bend_mean = quad(lambda d: bend_cost(d) * weight(d), 0, 3.0)[0] / norm
bend_rms = np.sqrt(quad(lambda d: d**2 * weight(d), 0, 3.0)[0] / norm)
# Harmonic bending in two directions gives kT; anharmonicity is a few percent
assert abs(bend_mean / kt - 1) < 0.10

# ---- surrounding medium: bound charge found self-consistently ----------
permittivity = 3.0
bound = 0.0
for _ in range(200):
    bound += 0.3 * (-(permittivity - 1) * (1 + bound) - bound)
assert abs((1 + bound) - 1 / permittivity) < 1e-10
energy_medium = energy_ev / permittivity

# ---- shape of the cage charge ------------------------------------------
cage_radius = 0.4
shell_potential = quad(lambda u: 0.5 / np.sqrt(
    r**2 + cage_radius**2 - 2 * r * cage_radius * u), -1, 1)[0]
assert abs(shell_potential - 1 / r) < 1e-9
lobe = 0.2
lobe_energy = (pair_energy([-1, 1, 1, -1], on_axis(-r, -lobe, lobe, r))
               - 1 / (2 * lobe))
assert abs(lobe_energy - (-4 * r / (r**2 - lobe**2) + 1 / (2 * r))) < 1e-10
lobe_shift = (lobe_energy - energy) * COULOMB

# ---- short-range repulsion balancing the inward pull at r --------------
born_n = 9
strength = 7 * r**(born_n - 1) / (2 * born_n)
well = minimize_scalar(lambda x: -3.5 / x + strength / x**born_n,
                       bounds=(0.4, 1.0), method="bounded",
                       options={"xatol": 1e-10})
assert abs(well.x - r) < 1e-5
assert abs(well.fun - energy * (1 - 1 / born_n)) < 1e-8
born_shift = (well.fun - energy) * COULOMB

# ---- polarization of the cage as an isolated conducting sphere ---------
a = cage_radius
image = a / r
image_set = [image, image, -2 * image]
image_places = on_axis(a**2 / r, -a**2 / r, 0)


def potential(point, charges, places):
    return sum(q / np.linalg.norm(np.subtract(point, p))
               for q, p in zip(charges, places))


surface = [potential((a * np.sin(t), 0, a * np.cos(t)),
                     image_set + ions, image_places + on_axis(-r, 0, r))
           for t in np.linspace(0, np.pi, 13)]
assert np.ptp(surface) < 1e-10
assert abs(sum(image_set)) < 1e-12
image_energy = 0.5 * sum(-potential(p, image_set, image_places)
                         for p in on_axis(-r, r))
cage_polarization = -2 * a**5 / (r**2 * (r**4 - a**4))
assert abs(image_energy - cage_polarization) < 1e-10
# By inversion symmetry the sphere acquires no induced dipole
dipole_moment = sum(q * p[2] for q, p in zip(image_set, image_places))
assert abs(dipole_moment) < 1e-12

# ---- polarization of the anions ----------------------------------------
alpha = 0.004
field = 7 / (4 * r**2)
numeric_field = -(potential((0, 0, r + h), [2, -1], on_axis(0, -r))
                  - potential((0, 0, r - h), [2, -1], on_axis(0, -r))) / (2*h)
assert abs(numeric_field / field - 1) < 1e-6
anion_polarization = -alpha * field**2
shell_charge = 10.0


def spring_energy(shift):
    """Each anion: fixed core plus a negative shell moved inward on a spring."""
    core, shell = shell_charge - 1, -shell_charge
    upper = [(core, r), (shell, r - shift)]
    lower = [(core, -r), (shell, -r + shift)]
    total = sum(2 * q / abs(z) for q, z in upper + lower)
    total += sum(q * p / abs(z - y) for q, z in upper for p, y in lower)
    return total + shell_charge**2 / alpha * shift**2


relaxed = minimize_scalar(spring_energy, bounds=(-0.01, 0.01),
                          method="bounded", options={"xatol": 1e-10})
spring_gain = relaxed.fun - spring_energy(0.0)
# Finite shell displacement and dipole coupling matter at the percent level
assert relaxed.x > 0
assert abs(spring_gain / anion_polarization - 1) < 0.03

# ---- one parallel neighbour, side by side ------------------------------
spacing = 1.2
unit = on_axis(-r, 0, r)
neighbour = [(spacing, 0, p[2]) for p in unit]
neighbour_energy = pair_energy(ions + ions, unit + neighbour) - 2 * energy
neighbour_formula = (6 / spacing - 8 / np.hypot(spacing, r)
                     + 2 / np.hypot(spacing, 2 * r))
assert abs(neighbour_energy - neighbour_formula) < 1e-10

# ---- printed numbers ---------------------------------------------------
print("MAIN RESULT")
print(f"dication-anion distance r: {r:.2f} nm")
print(f"anion-anion distance: {2 * r:.2f} nm")
print(f"e^2/(4 pi eps0): {COULOMB:.5f} eV nm")
print(f"each attraction: {attraction_each:.3f} eV")
print(f"both attractions: {2 * attraction_each:.3f} eV")
print(f"anion-anion repulsion: {repulsion:.3f} eV")
print(f"total energy: {energy_ev:.3f} eV")
print(f"total energy: {energy_ev / HARTREE_EV:.4f} hartree")
print(f"r in atomic units: {r / BOHR_NM:.3f} bohr")
kj_mol = energy_ev * const.e * const.N_A / 1000
print(f"total energy: {kj_mol:.1f} kJ/mol")
print("CHECK BY ASSEMBLY (force integrals)")
print(f"work for first anion: {work_first * COULOMB:.3f} eV")
for name, work in zip(("along axis", "from the side", "oblique"),
                      second_works):
    print(f"work for second anion, {name}: {work * COULOMB:.3f} eV")
print("READING AND SENSITIVITY")
print(f"energy if 0.6 nm were anion-anion: {other_reading:.3f} eV")
print(f"slope dE/dr: {slope * COULOMB:.2f} eV/nm")
print(f"energy at r = 0.55 nm: {energy_short:.3f} eV")
print(f"energy at r = 0.65 nm: {energy_long:.3f} eV")
print("NEGLECTED EFFECTS (rough parameters)")
print(f"relative permittivity of film: {permittivity:.1f}")
print(f"energy in uniform medium, relative to ions apart in it: {energy_medium:.3f} eV")
print(f"drop in separation cost in medium: {energy_medium - energy_ev:+.3f} eV")
print(f"polar lobe position b: {lobe:.2f} nm")
print(f"shift from polar lobes: {lobe_shift:+.3f} eV")
print(f"repulsion exponent n: {born_n}")
print(f"shift from short-range repulsion: {born_shift:+.3f} eV")
print(f"conducting-sphere radius a: {a:.2f} nm")
print(f"shift from cage polarization: {cage_polarization*COULOMB:+.3f} eV")
print(f"anion polarizability volume: {alpha:.4f} nm^3")
print(f"field at each anion: {field * COULOMB * 10:.1f} MV/cm")
print(f"shift, both anions polarized: {anion_polarization*COULOMB:+.3f} eV")
print(f"same shift from spring model: {spring_gain * COULOMB:+.3f} eV")
print(f"neighbour spacing d: {spacing:.2f} nm")
print(f"energy with one neighbour: {neighbour_energy * COULOMB:+.3f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"kT: {kt:.4f} eV")
print(f"mean thermal bending energy: {bend_mean:+.4f} eV")
print(f"rms thermal bend: {np.degrees(bend_rms):.1f} degrees")
print("verified")
```

Printed output:

```
MAIN RESULT
dication-anion distance r: 0.60 nm
anion-anion distance: 1.20 nm
e^2/(4 pi eps0): 1.43996 eV nm
each attraction: -4.800 eV
both attractions: -9.600 eV
anion-anion repulsion: 1.200 eV
total energy: -8.400 eV
total energy: -0.3087 hartree
r in atomic units: 11.338 bohr
total energy: -810.5 kJ/mol
CHECK BY ASSEMBLY (force integrals)
work for first anion: -4.800 eV
work for second anion, along axis: -3.600 eV
work for second anion, from the side: -3.600 eV
work for second anion, oblique: -3.600 eV
READING AND SENSITIVITY
energy if 0.6 nm were anion-anion: -16.800 eV
slope dE/dr: 14.00 eV/nm
energy at r = 0.55 nm: -9.163 eV
energy at r = 0.65 nm: -7.754 eV
NEGLECTED EFFECTS (rough parameters)
relative permittivity of film: 3.0
energy in uniform medium, relative to ions apart in it: -2.800 eV
drop in separation cost in medium: +5.600 eV
polar lobe position b: 0.20 nm
shift from polar lobes: -1.200 eV
repulsion exponent n: 9
shift from short-range repulsion: +0.933 eV
conducting-sphere radius a: 0.40 nm
shift from cage polarization: -0.788 eV
anion polarizability volume: 0.0040 nm^3
field at each anion: 70.0 MV/cm
shift, both anions polarized: -0.136 eV
same shift from spring model: -0.136 eV
neighbour spacing d: 1.20 nm
energy with one neighbour: +0.311 eV
temperature: 298 K
kT: 0.0257 eV
mean thermal bending energy: +0.0242 eV
rms thermal bend: 22.6 degrees
verified
```
